# Rode's iteration for electron mobility in GaAs: a program that tests the result

```python
"""Rode iteration for the low-field mobility of electrons in GaAs.

Result under test: with f = f0 + g(E) x, x = cosine to the force, the iteration
    g_new = (in-scattering of g - force * v * df0/dE) / (out-scattering rate)
converges to the solution of the linearised Boltzmann equation, and gives the
relaxation-time mobility when the scattering is elastic.
Symbols: E energy, k wavenumber, v speed, f equilibrium occupation, N phonon
occupation, dos = k^2/(dE/dk), phi = g/(f(1-f)), mu mobility.
Internal units: eV, nm, ps; force 1 eV/nm. Mobilities are returned in cm2/Vs.
Energies are phonon*(t^2 + rung), so a phonon joins neighbouring rungs.
"""
from math import pi, gamma
from types import SimpleNamespace
import numpy as np
from scipy import constants as C
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import k0

HBAR = C.hbar / C.e * 1e12
KB = C.k / C.e
E2EPS = C.e / C.epsilon_0 * 1e9          # e^2/eps0 in eV nm
# rough typical GaAs parameters
MASS, PHONON, EPS_INF, EPS_S = 0.067, 0.036, 10.9, 12.9
DEFORM, STIFF_SI, GAP = 7.0, 1.4e11, 1.42
PIEZO, L_GAP, L_MASS = 0.05, 0.29, 0.56
TEMP, DENSITY = 300.0, 1e16
H2M = C.hbar**2 / (MASS * C.m_e) / C.e * 1e18   # hbar^2/m in eV nm^2
STIFF = STIFF_SI / C.e * 1e-27                  # eV/nm^3
KAPPA = 1 / EPS_INF - 1 / EPS_S


def gauss01(count):
    x, w = np.polynomial.legendre.leggauss(count)
    return (x + 1) / 2, w / 2


ANGLE_NODE, ANGLE_WEIGHT = gauss01(40)


def angle_moments(k, kf, shift, kernel, s_part, p_part):
    """Integrals over x of kernel(y)*(s_part+p_part*x)^2 times 1 and x,
    y = shift + 2*k*kf*(1-x), with a logarithmic variable for the peak."""
    delta = (shift / (2 * k * kf))[..., None]
    span = np.log1p(2 / delta)
    s = span * ANGLE_NODE
    scaled = delta * np.exp(s)
    x = 1 - delta * np.expm1(s)
    y = 2 * (k * kf)[..., None] * scaled
    overlap = (s_part[..., None] + p_part[..., None] * x)**2
    weight = kernel(y) * overlap * scaled * span * ANGLE_WEIGHT
    return weight.sum(-1), (weight * x).sum(-1)


def build(T=TEMP, density=DENSITY, impurities=DENSITY, polar=1, acoustic=1,
          alpha=0.0, piezo=0.0, screen=0, pauli=1, phonon=PHONON, nodes=40):
    """Scattering coefficients on the energy ladders; alpha in 1/eV."""
    kT = KB * T
    rungs = int(30 * kT / phonon) + 3
    t, w = gauss01(nodes)
    E = phonon * (t**2 + np.arange(rungs + 1)[:, None])
    dE = phonon * 2 * t * w
    k = np.sqrt(2 * E * (1 + alpha * E) / H2M)
    slope = H2M * k / (1 + 2 * alpha * E)
    dos = k**2 / slope

    def occupation(eta):
        return 1 / (np.exp(E / kT - eta) + pauli)

    def excess(eta):
        count = (occupation(eta) * dos * dE)[:-1].sum() / pi**2
        return np.log(count / (density * 1e-21))

    eta = brentq(excess, -60, 20, xtol=1e-13)
    f = occupation(eta)
    fluct = f * (1 - pauli * f)
    qs2 = E2EPS / EPS_S * (fluct * dos * dE).sum() / pi**2 / kT
    s_amp = np.sqrt((1 + alpha * E) / (1 + 2 * alpha * E))
    p_amp = np.sqrt(alpha * E / (1 + 2 * alpha * E))
    golden = 1 / (2 * pi * HBAR)

    coulomb = E2EPS / EPS_S
    elastic = [
        (acoustic * DEFORM**2 * kT / STIFF, k**2, lambda y: np.ones_like(y)),
        (impurities * 1e-21 * coulomb**2, qs2 + 0 * k, lambda y: 1 / y**2),
        (coulomb * piezo**2 * kT, qs2 + 0 * k, lambda y: (y - qs2) / y**2)]
    el_out, el_in = np.zeros_like(k), np.zeros_like(k)
    for strength, shift, kernel in elastic:
        if strength > 0:
            m0, m1 = angle_moments(k, k, shift, kernel, s_amp**2, p_amp**2)
            el_out += golden * strength * dos * m0
            el_in += golden * strength * dos * m1

    qp2 = qs2 * screen
    m0, m1 = angle_moments(k[:-1], k[1:], (k[1:] - k[:-1])**2 + qp2,
                           lambda y: (y - qp2) / y**2,
                           s_amp[:-1] * s_amp[1:], p_amp[:-1] * p_amp[1:])
    pref = golden * polar * E2EPS * phonon * KAPPA / 2
    up_out, up_in = pref * dos[1:] * m0, pref * dos[1:] * m1
    down_out, down_in = np.zeros_like(m0), np.zeros_like(m0)
    down_out[1:] = pref * dos[:-2] * m0[:-1]
    down_in[1:] = pref * dos[:-2] * m1[:-1]
    N = 1 / np.expm1(phonon / kT)
    block = pauli * f
    block_down = np.vstack([np.zeros(nodes), block[:-2]])
    gain_up, gain_down = N + block[1:], N + 1 - block_down
    return SimpleNamespace(
        kT=kT, E=E[:-1], dE=dE, k=k[:-1], v=slope[:-1] / HBAR, dos=dos[:-1],
        f=f[:-1], fluct=fluct[:-1], eta=eta, qs2=qs2, N=N, block=block[:-1],
        el_out=el_out[:-1], el_in=el_in[:-1], up_out=up_out, up_in=up_in,
        down_out=down_out, down_in=down_in, gain_up=gain_up,
        gain_down=gain_down,
        polar_out=gain_up * up_out + gain_down * down_out)


def mobility(m, g):
    measure = m.dos * m.dE
    return 0.01 * (m.v * g * measure).sum() / 3 / (m.f * measure).sum()


def rode(m, lumped=True, tol=1e-12, limit=60000):
    """Iterate from g=0. lumped: elastic in-scattering moved to the rate."""
    out = m.polar_out + (m.el_out - m.el_in if lumped else m.el_out)
    stay = 0.0 if lumped else m.el_in
    from_up = ((m.N + 1 - m.block) * m.up_in)[:-1]
    from_down = ((m.N + m.block) * m.down_in)[1:]
    drive = m.v * m.fluct / m.kT
    g, history, steps = np.zeros_like(drive), [], []
    for _ in range(limit):
        source = drive + stay * g
        source[:-1] += from_up * g[1:]
        source[1:] += from_down * g[:-1]
        new = source / out
        change = np.abs(new - g)
        history.append(mobility(m, new))
        steps.append((change / m.fluct).max())
        g = new
        if (change / new).max() < tol:
            return SimpleNamespace(g=g, mu=history[-1],
                                   history=np.array(history),
                                   steps=np.array(steps))
    raise RuntimeError("iteration did not converge")


def ladder_matrix(m):
    """Collision matrix acting on phi, one matrix per ladder."""
    nodes, rungs = m.E.shape[1], m.E.shape[0]
    A = np.zeros((nodes, rungs, rungs))
    i = np.arange(rungs)
    A[:, i, i] = (m.polar_out + m.el_out - m.el_in).T
    A[:, i[:-1], i[1:]] = -(m.gain_up * m.up_in)[:-1].T
    A[:, i[1:], i[:-1]] = -(m.gain_down * m.down_in)[1:].T
    return A


def direct_mobility(m):
    rhs = (m.v / m.kT).T[..., None]
    phi = np.linalg.solve(ladder_matrix(m), rhs)[..., 0].T
    return mobility(m, phi * m.fluct)


def mu_of(**options):
    return rode(build(**options)).mu


def log_rate(E, Ef):
    """Polar rate in 1/ps without occupation factor, parabolic band."""
    a, b = np.sqrt(E), np.sqrt(Ef)
    speed = np.sqrt(2 * E * H2M) / HBAR
    return (E2EPS * KAPPA * PHONON / (4 * pi * HBAR**2 * speed)
            * np.log((a + b) / np.abs(a - b)))


def mean_cosine(E, Ef):
    a, b = np.sqrt(E), np.sqrt(Ef)
    return (E + Ef) / (2 * a * b) - 1 / np.log((a + b) / np.abs(a - b))


# --- golden rule in SI with a narrow Gaussian in place of the delta function
E_i, E_f = 0.060, 0.060 - PHONON
mass_si = MASS * C.m_e
width = 1e-3 * E_f
z, wz = gauss01(80)
E_shell = E_f + width * (14 * z - 7)
gaussian = np.exp(-((E_shell - E_f) / width)**2 / 2) / (width * C.e
                                                    * np.sqrt(2 * pi))
k_i = np.sqrt(2 * mass_si * E_i * C.e) / C.hbar
k_shell = np.sqrt(2 * mass_si * E_shell * C.e) / C.hbar
dk = mass_si / (C.hbar**2 * k_shell) * 14 * width * C.e * wz
x, wx = np.polynomial.legendre.leggauss(200)
q2 = k_i**2 + k_shell[:, None]**2 - 2 * k_i * k_shell[:, None] * x
coupling = C.e**2 * PHONON * C.e * KAPPA / (2 * C.epsilon_0)
radial = (k_shell**2 * dk * gaussian)[:, None] * wx / q2
radial *= coupling * 2 * pi / C.hbar / (4 * pi**2) * 1e-12
assert abs(radial.sum() / log_rate(E_i, E_f) - 1) < 2e-5
assert abs((radial * x).sum() / radial.sum() - mean_cosine(E_i, E_f)) < 2e-5

# --- main example: rates, direct solution, contraction and monotonic rise
main = build()
sol = rode(main)
assert np.allclose(main.up_out, log_rate(main.E, main.E + PHONON), rtol=1e-9)
assert np.allclose(main.up_in / main.up_out,
                   mean_cosine(main.E, main.E + PHONON), rtol=1e-7)
assert (main.up_in > 0).all() and (main.down_in[1:] > 0).all()
assert abs(direct_mobility(main) / sol.mu - 1) < 1e-9
dense = build(density=1e18, impurities=1e18)
assert abs(direct_mobility(dense) / rode(dense).mu - 1) < 1e-8
assert abs(mu_of(nodes=24) / sol.mu - 1) < 1e-5
rate = main.polar_out + main.el_out - main.el_in
rho = ((main.gain_up * main.up_in + main.gain_down * main.down_in)
       / rate).max()
live = sol.steps[:-1] > 1e-8 * sol.steps[0]
assert rho < 1
assert (sol.steps[1:] / sol.steps[:-1])[live].max() < rho * (1 + 1e-5)
assert np.diff(sol.history).min() > -1e-10 * sol.mu

# --- elastic scattering alone: acoustic closed form, impurity integral
kT_si = C.k * TEMP
mu_ac_formula = 1e4 * (2 * np.sqrt(2 * pi) * C.e * C.hbar**4 * STIFF_SI
                       / (3 * mass_si**2.5 * kT_si**1.5
                          * (DEFORM * C.e)**2))
mu_ac = mu_of(polar=0, impurities=0, pauli=0)
assert abs(mu_ac / mu_ac_formula - 1) < 1e-7

imp = build(polar=0, acoustic=0)
imp_lumped, imp_split = rode(imp), rode(imp, lumped=False, tol=1e-11)


def impurity_integrand(root_E, top):
    E = root_E**2
    k = np.sqrt(2 * E / H2M)
    b = 4 * k**2 / imp.qs2
    f = 1 / (np.exp(E / imp.kT - imp.eta) + 1)
    states = k / H2M * 2 * root_E
    if not top:
        return f * states
    relax = (DENSITY * 1e-21 * (E2EPS / EPS_S)**2 / (2 * pi * HBAR) * k / H2M
             * (np.log1p(b) - b / (1 + b)) / (4 * k**4))
    return (H2M * k / HBAR)**2 / relax * f * (1 - f) / imp.kT * states


limits = (1e-5, np.sqrt(32 * imp.kT))
top = quad(impurity_integrand, *limits, args=(True,), limit=300,
           epsabs=0, epsrel=1e-9)[0]
bottom = quad(impurity_integrand, *limits, args=(False,), limit=300,
              epsabs=0, epsrel=1e-9)[0]
mu_imp_formula = 0.01 * top / bottom / 3
assert abs(imp_split.mu / mu_imp_formula - 1) < 2e-6
assert abs(imp_lumped.mu / mu_imp_formula - 1) < 2e-6

# --- polar operator with phonon energy tending to zero: elastic 1/q^2 limit
mu_soft_formula = 1e4 * (2 * pi * C.hbar**2 * C.epsilon_0
                         * np.sqrt(2 * mass_si * kT_si)
                         / (mass_si**2 * C.e * KAPPA * kT_si)
                         * gamma(3) / gamma(2.5))
ratios = [10, 20, 40]
mu_soft = np.array([mu_of(phonon=KB * TEMP / r, acoustic=0, impurities=0,
                          pauli=0, nodes=12) for r in ratios])
soft_error = np.abs(mu_soft / mu_soft_formula - 1)
assert (soft_error[1:] < 0.5 * soft_error[:-1]).all()
assert soft_error[-1] < 5e-3

# --- equilibrium Monte Carlo walk: mobility from the first n free flights
free = build(impurities=0, pauli=0)
free_sol = rode(free)
rng = np.random.default_rng(7)
walkers, flights = 200000, 30
E = free.kT * (rng.standard_normal((3, walkers))**2).sum(0) / 2
v_start = np.sqrt(2 * E * H2M) / HBAR
cosine, total_path = np.ones(walkers), np.zeros(walkers)
mc_mean, mc_error = [], []
for _ in range(flights):
    speed = np.sqrt(2 * E * H2M) / HBAR
    up = free.N * log_rate(E, E + PHONON)
    down = (free.N + 1) * log_rate(E, np.maximum(E - PHONON, 0))
    ac = (DEFORM**2 * free.kT / STIFF * np.sqrt(2 * E / H2M)
          / (pi * HBAR * H2M))
    total_path += v_start * speed * cosine / (up + down + ac)
    mc_mean.append(0.01 * total_path.mean() / (3 * free.kT))
    mc_error.append(0.01 * total_path.std() / (3 * free.kT)
                    / np.sqrt(walkers))
    pick = rng.random(walkers) * (up + down + ac)
    is_elastic = pick >= up + down
    E_new = np.where(pick < up, E + PHONON,
                     np.where(is_elastic, E, E - PHONON))
    a, b = np.sqrt(E), np.sqrt(E_new)
    q = (a + b) * (np.abs(a - b) / (a + b))**rng.random(walkers)
    turn = np.where(is_elastic, 2 * rng.random(walkers) - 1,
                    (E + E_new - q**2) / (2 * a * b))
    turn = np.clip(turn, -1, 1)
    side = np.sqrt((1 - cosine**2) * (1 - turn**2))
    cosine = cosine * turn + side * np.cos(2 * pi * rng.random(walkers))
    cosine = np.clip(cosine, -1, 1)
    E = E_new
for n in (1, 2, 3, flights):
    assert abs(mc_mean[n - 1] - free_sol.history[n - 1]) < 4 * mc_error[n - 1]
assert mc_error[-1] < 0.015 * mc_mean[-1]

# --- Kane dispersion and overlap from a four-state k.p matrix
alpha = 1 / GAP
momentum = np.sqrt(H2M / 2 * GAP)
states, energies, vectors = [], [], []
for kvec in (np.array([0.3, 0.1, 0.2]), np.array([-0.1, 0.5, 0.2])):
    H = np.zeros((4, 4))
    H[0, 0] = GAP
    H[0, 1:] = H[1:, 0] = momentum * kvec
    value, vector = np.linalg.eigh(H)
    energies.append(value[-1] - GAP)
    states.append(vector[:, -1])
    vectors.append(kvec)
    assert abs(energies[-1] * (1 + alpha * energies[-1])
               - H2M * kvec @ kvec / 2) < 1e-12
e1, e2 = energies
angle = vectors[0] @ vectors[1] / np.prod([np.linalg.norm(u)
                                           for u in vectors])
kane = (np.sqrt((1 + alpha * e1) * (1 + alpha * e2))
        + alpha * np.sqrt(e1 * e2) * angle)**2
kane /= (1 + 2 * alpha * e1) * (1 + 2 * alpha * e2)
assert abs((states[0] @ states[1])**2 - kane) < 1e-12


# --- energy loss of a Maxwellian at electron temperature Te to the phonons
def energy_loss(Te):
    weight = np.exp(-free.E / (KB * Te)) * free.dos * free.dE
    net = (free.N + 1) * free.down_out - free.N * free.up_out
    return PHONON * (weight * net).sum() / weight.sum()


T_hot = 1.1 * TEMP
kTe = KB * T_hot
xe = PHONON / kTe
loss_formula = (PHONON * E2EPS * PHONON * KAPPA / (4 * pi * HBAR) / H2M**2
                * kTe * np.exp(xe / 2) * k0(xe / 2)
                * ((free.N + 1) * np.exp(-xe) - free.N)
                / (np.sqrt(pi) / 4 * (2 * kTe / H2M)**1.5))
loss = energy_loss(T_hot)
assert abs(loss / loss_formula - 1) < 1e-6
assert abs(energy_loss(TEMP)) < 1e-8 * loss
field_hot = np.sqrt(loss / (100 * sol.mu)) * 1e4

# --- relaxation-time shortcuts and the drifted distribution
A = ladder_matrix(main)
Av = np.einsum('nij,jn->in', A, main.v)
mu_momentum = mobility(main, main.v**2 / main.kT / Av * main.fluct)
W = main.fluct * main.dos * main.dE
scale = (W * main.v**2 / main.kT).sum() / (W * main.v * Av).sum()
mu_drift = mobility(main, scale * main.v * main.fluct)
assert mu_drift < sol.mu

mu_polar = mu_of(acoustic=0, impurities=0)
mu_ac_fd = mu_of(polar=0, impurities=0)
mu_matthiessen = 1 / (1 / mu_polar + 1 / mu_ac_fd + 1 / imp_lumped.mu)
tau_eff = (sol.g / main.fluct * main.kT / main.v).ravel()
tau_out = (1 / rate).ravel()
high = main.E > L_GAP
high_share = mobility(main, sol.g * high) / sol.mu
l_ratio = (L_MASS / MASS)**1.5 * np.exp(-L_GAP / main.kT)
polaron = E2EPS / (4 * pi) * KAPPA / np.sqrt(2 * H2M * PHONON)
plasmon = np.sqrt(DENSITY * 1e-21 * E2EPS / EPS_INF * H2M)


def show(label, value, unit="", form=".1f"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("effective mass", MASS, "m_e", ".3f")
show("phonon energy", 1e3 * PHONON, "meV")
show("dielectric constant, high frequency", EPS_INF)
show("dielectric constant, static", EPS_S)
show("deformation potential", DEFORM, "eV")
show("longitudinal stiffness", STIFF_SI / 1e9, "GPa", ".0f")
show("temperature", TEMP, "K", ".0f")
show("electron = impurity density", DENSITY, "cm^-3", ".1e")
show("phonon occupation N", main.N, "", ".4f")
show("chemical potential / kT", main.eta, "", ".3f")
show("screening length", main.qs2**-0.5, "nm", ".2f")
show("emission rate factor at 60 meV", log_rate(E_i, E_f), "1/ps", ".4f")
show("mean cosine, emission at 60 meV", mean_cosine(E_i, E_f), "", ".4f")
for n in (1, 2, 3, 5, 10):
    show(f"mobility, iterate {n}", sol.history[n - 1], "cm2/Vs")
show("mobility, converged", sol.mu, "cm2/Vs")
show("iterations to 1e-12", len(sol.history), "", "d")
show("contraction bound rho", rho, "", ".4f")
for e in (20, 34, 40, 80):
    both = [np.interp(e / 1e3, main.E.ravel(), y) for y in (tau_eff, tau_out)]
    print(f"at {e} meV: effective time {both[0]:.4f} ps, "
          f"inverse loss rate {both[1]:.4f} ps")
show("polar only", mu_polar, "cm2/Vs")
show("acoustic only", mu_ac_fd, "cm2/Vs", ".0f")
show("impurity only", imp_lumped.mu, "cm2/Vs", ".0f")
show("Matthiessen estimate", mu_matthiessen, "cm2/Vs")
show("momentum-loss relaxation time estimate", mu_momentum, "cm2/Vs")
show("acoustic Boltzmann, iteration", mu_ac, "cm2/Vs", ".2f")
show("acoustic Boltzmann, closed form", mu_ac_formula, "cm2/Vs", ".2f")
show("impurity, split iteration", imp_split.mu, "cm2/Vs", ".2f")
show("impurity, relaxation-time integral", mu_imp_formula, "cm2/Vs", ".2f")
show("impurity, split iterations used", len(imp_split.history), "", "d")
show("soft-phonon closed form", mu_soft_formula, "cm2/Vs")
for r, value in zip(ratios, mu_soft):
    show(f"polar iteration, phonon energy kT/{r}", value, "cm2/Vs")
for n in (1, 2, 3, flights):
    print(f"no impurities, {n} flights: Rode {free_sol.history[n-1]:.0f}, "
          f"walk {mc_mean[n-1]:.0f} +- {mc_error[n-1]:.0f} cm2/Vs")
show("with Boltzmann statistics", mu_of(pauli=0), "cm2/Vs")
show(f"with Kane band, gap {GAP} eV", mu_of(alpha=alpha), "cm2/Vs")
show("with static polar screening", mu_of(screen=1), "cm2/Vs")
show(f"with piezoelectric K={PIEZO}", mu_of(piezo=PIEZO), "cm2/Vs")
show("drifted distribution (strong e-e)", mu_drift, "cm2/Vs")
show("at 350 K", mu_of(T=350.0), "cm2/Vs")
print(f"L valleys: offset {L_GAP} eV, DOS mass {L_MASS} m_e, "
      f"population ratio {l_ratio:.1e}")
show("mobility share above L offset", high_share, "", ".1e")
show("polaron coupling constant", polaron, "", ".4f")
show("plasmon energy", 1e3 * plasmon, "meV", ".2f")
print(f"electrons at {T_hot:.0f} K: loss {1e3 * loss:.3f} meV/ps, "
      f"field {field_hot:.3f} kV/cm")
print("tests ok")
```

Printed output:

```
effective mass: 0.067 m_e
phonon energy: 36.0 meV
dielectric constant, high frequency: 10.9
dielectric constant, static: 12.9
deformation potential: 7.0 eV
longitudinal stiffness: 140 GPa
temperature: 300 K
electron = impurity density: 1.0e+16 cm^-3
phonon occupation N: 0.3306
chemical potential / kT: -3.765
screening length: 43.10 nm
emission rate factor at 60 meV: 4.5212 1/ps
mean cosine, emission at 60 meV: 0.4361
mobility, iterate 1: 4544.7 cm2/Vs
mobility, iterate 2: 6182.6 cm2/Vs
mobility, iterate 3: 6975.8 cm2/Vs
mobility, iterate 5: 7468.3 cm2/Vs
mobility, iterate 10: 7603.0 cm2/Vs
mobility, converged: 7606.7 cm2/Vs
iterations to 1e-12: 59
contraction bound rho: 0.6949
at 20 meV: effective time 0.4266 ps, inverse loss rate 0.3073 ps
at 34 meV: effective time 0.5141 ps, inverse loss rate 0.3546 ps
at 40 meV: effective time 0.2322 ps, inverse loss rate 0.1692 ps
at 80 meV: effective time 0.2074 ps, inverse loss rate 0.1103 ps
polar only: 9664.7 cm2/Vs
acoustic only: 149745 cm2/Vs
impurity only: 182976 cm2/Vs
Matthiessen estimate: 8649.6 cm2/Vs
momentum-loss relaxation time estimate: 8726.1 cm2/Vs
acoustic Boltzmann, iteration: 150247.96 cm2/Vs
acoustic Boltzmann, closed form: 150247.96 cm2/Vs
impurity, split iteration: 182976.22 cm2/Vs
impurity, relaxation-time integral: 182976.22 cm2/Vs
impurity, split iterations used: 12736
soft-phonon closed form: 5952.7 cm2/Vs
polar iteration, phonon energy kT/10: 5930.8 cm2/Vs
polar iteration, phonon energy kT/20: 5945.0 cm2/Vs
polar iteration, phonon energy kT/40: 5950.3 cm2/Vs
no impurities, 1 flights: Rode 5250, walk 5244 +- 5 cm2/Vs
no impurities, 2 flights: Rode 7201, walk 7193 +- 10 cm2/Vs
no impurities, 3 flights: Rode 8219, walk 8199 +- 15 cm2/Vs
no impurities, 30 flights: Rode 9073, walk 9004 +- 60 cm2/Vs
with Boltzmann statistics: 7616.9 cm2/Vs
with Kane band, gap 1.42 eV: 7164.4 cm2/Vs
with static polar screening: 7666.7 cm2/Vs
with piezoelectric K=0.05: 7428.0 cm2/Vs
drifted distribution (strong e-e): 6669.3 cm2/Vs
at 350 K: 6377.6 cm2/Vs
L valleys: offset 0.29 eV, DOS mass 0.56 m_e, population ratio 3.2e-04
mobility share above L offset: 5.0e-04
polaron coupling constant: 0.0716
plasmon energy: 4.35 meV
electrons at 330 K: loss 11.065 meV/ps, field 1.206 kV/cm
tests ok
```
